**Mean-field tricritical point of the Blume-Capel model**

Cells are nonpolar (\(s=0\), energy 0) or polar (\(s=\pm1\), energy \(D\)), with coupling energy \(-Jm^2/2\) per cell, \(m=\langle s\rangle\), and \(T\) the thermal energy. The tricritical point lies at \(T=J/3\), \(D=(2J/3)\ln2\approx0.4621J\). The program asserts the Landau coefficients by symbolic differentiation, the curvature of the response on both sides of \(e^{D/T}/2=2\), and the agreement of two forms of the free energy at a stationary point. Global minimisation gives a largest step in \(m\) of 0.010 at \(T=0.345J\) and a jump of 0.313 at \(T=0.320J\). Explicit sums over up to 4096 cells extrapolate to \(N^{1/3}\langle m^2\rangle=0.5236\), against the predicted 0.5235, and a Bethe lattice with 600 neighbours per cell comes close to the mean-field point. For rough hafnium-zirconium oxide parameters the output shows a tricritical temperature of 580 K and a first-order transition at 404 K. It also shows that entropy, strain, depolarization and short-range correlations shift the tricritical point or the phase balance appreciably.

## Check in Python

```python
"""
Result under test: the mean-field Blume-Capel model has its tricritical point
at T = J/3, D = (2J/3) ln 2.
Cells have s = 0 (energy 0) or s = +1, -1 (energy D); coupling energy per cell
is -J m^2/2 with m = <s>; q = <s^2>; T is thermal energy (k_B times temperature).
Short forms: h = J m/T (reduced local field), a = exp(D/T)/2.
Model tests use J = 1; the worked example uses eV.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln, gamma, logsumexp, xlogy

T_TRI = 1 / 3
D_TRI = 2 * np.log(2) / 3


def response(h, a):
    """Mean s of one cell in reduced field h."""
    return np.sinh(h) / (a + np.cosh(h))


def free_energy(m, T, D, J=1.0):
    a = np.exp(D / T) / 2
    return J * m**2 / 2 - T * np.log(1 + np.cosh(J * m / T) / a)


def settle(T, D, J=1.0, bias=0.0, start=1.0, steps=5000):
    """Iterate the self-consistency condition; bias is dipole times field."""
    m, a = start, np.exp(D / T) / 2
    for _ in range(steps):
        m = response((J * m + bias) / T, a)
    return m


def entropy_form(m, q, T, D, K=0.0):
    """Free energy per cell from counting configurations, J = 1."""
    up, down = (q + m) / 2, (q - m) / 2
    return (-m**2 / 2 - K * q**2 / 2 + D * q
            + T * (xlogy(1 - q, 1 - q) + xlogy(up, up) + xlogy(down, down)))


# --- Landau coefficients from symbolic derivatives
ms, Ts, qs = sp.symbols("m T q", positive=True)
F = ms**2 / 2 - Ts * sp.log(1 + sp.cosh(ms / Ts) * qs / (1 - qs))
c2 = sp.diff(F, ms, 2).subs(ms, 0) / 2
c4 = sp.diff(F, ms, 4).subs(ms, 0) / 24
c6 = sp.diff(F, ms, 6).subs(ms, 0) / 720
assert sp.simplify(c2 - (1 - qs / Ts) / 2) == 0
assert sp.simplify(c4 - qs * (3 * qs - 1) / (24 * Ts**3)) == 0
third = sp.Rational(1, 3)
sextic = sp.simplify(c6.subs({qs: third, Ts: third}))
assert sextic == sp.Rational(3, 40)
w_polar = np.exp(-D_TRI / T_TRI)
assert abs(2 * w_polar / (1 + 2 * w_polar) - 1 / 3) < 1e-12

# --- curvature of the response: formula, and its change of sign at a = 2
hs, As = sp.symbols("h a", positive=True)
M_sym = sp.sinh(hs) / (As + sp.cosh(hs))
curv = (sp.sinh(hs) * (As**2 - 2 - As * sp.cosh(hs))
        / (As + sp.cosh(hs))**3)
curv_gap = sp.lambdify((hs, As), sp.diff(M_sym, hs, 2) - curv, "numpy")
for a_try in (0.7, 2.0, 5.0):
    assert np.max(np.abs(curv_gap(np.linspace(0.1, 5, 40), a_try))) < 1e-12
h_grid = np.linspace(0.02, 8, 800)
step = 1e-3


def second_difference(a):
    return (response(h_grid + step, a) - 2 * response(h_grid, a)
            + response(h_grid - step, a)) / step**2


assert np.max(second_difference(1.9)) < 1e-8
assert np.max(second_difference(2.1)) > 1e-4


# --- global minimum of the entropy form while D is swept, either side of J/3
def largest_jump(T):
    d_line = T * np.log(2 * (1 / T - 1))
    D = np.linspace(d_line - 0.0005, d_line + 0.002, 1001)[:, None]
    m = np.linspace(0, 1, 1001)[None, :]
    y = 4 * np.exp(-2 * D / T)
    q = (-y + np.sqrt(m**2 * (1 - y) + y)) / (1 - y)
    q = np.clip(q, m, 1)
    best = m[0, np.argmin(entropy_form(m, q, T, D), axis=1)]
    assert best[0] > 0.1 and best[-1] == 0
    return np.max(np.abs(np.diff(best)))


jump_above, jump_below = largest_jump(0.345), largest_jump(0.320)
assert jump_above < 0.03 and jump_below > 0.2

# --- both free energies agree at a stationary point; otherwise g >= f
T_try, D_try = 0.28, 0.44
m_star = settle(T_try, D_try)


def g_min(m, T, D, K=0.0):
    return minimize_scalar(lambda q: entropy_form(m, q, T, D, K),
                           bounds=(m, 1), method="bounded",
                           options={"xatol": 1e-10}).fun


assert m_star > 0.3
assert abs(g_min(m_star, T_try, D_try)
           - free_energy(m_star, T_try, D_try)) < 1e-9
for m_try in (0.1, 0.3, 0.95):
    assert g_min(m_try, T_try, D_try) >= free_energy(m_try, T_try, D_try) - 1e-9

# --- growth of order just inside the polar phase at T = J/3
delta = 1e-6
a_in = np.exp((D_TRI - delta) / T_TRI) / 2
m_in = brentq(lambda m: m - response(m / T_TRI, a_in), 0.02, 0.1, xtol=1e-13)
growth = m_in**4 / delta
assert abs(growth / (40 / 9) - 1) < 0.02


# --- exact sum over all configurations of N coupled cells at the point
def scaled_square(N):
    logfac = gammaln(np.arange(N + 1) + 1.0)
    total = np.arange(N + 1)
    logw = np.empty(N + 1)
    for M in total:
        down = np.arange((N - M) // 2 + 1)
        up = down + M
        logw[M] = logsumexp(-logfac[up] - logfac[down]
                            - logfac[N - up - down]
                            - (up + down) * D_TRI / T_TRI)
    logw += total**2 / (2 * N * T_TRI)
    p = np.exp(logw - logw.max())
    p[1:] *= 2
    return N**(1 / 3) * np.sum(p * (total / N)**2) / np.sum(p)


r4, r8, r16 = (scaled_square(n) for n in (64, 512, 4096))
exact_limit = (8 * r16 - 6 * r8 + r4) / 3
predicted_limit = (40 / 9)**(1 / 3) * gamma(0.5) / gamma(1 / 6)
assert abs(exact_limit / predicted_limit - 1) < 0.02


# --- Bethe lattice: z neighbours, bond energy -(J/z) s s'
def bethe_cost(T, z, h):
    """Polar cost at which a cavity field h is self-consistent."""
    k, r = 1 / (z * T), np.exp(2 * h / (z - 1))
    x = np.expm1(2 * h / (z - 1)) / (2 * np.cosh(k + h)
                                     - 2 * r * np.cosh(k - h))
    log_y = (np.log1p(2 * x * np.cosh(k + h))
             + np.log1p(2 * x * np.cosh(k - h))
             - 2 * np.log1p(2 * x * np.cosh(h)))
    return -T * (np.log(x) - (z - 1) / 2 * log_y)


def bethe_tricritical(z):
    T = brentq(lambda t: bethe_cost(t, z, 0.04) - bethe_cost(t, z, 0.02),
               0.15, 0.6)
    return T, bethe_cost(T, z, 0.01)


T_many, D_many = bethe_tricritical(600)
assert abs(T_many - T_TRI) < 0.003 and abs(D_many - D_TRI) < 0.003
T_six, D_six = bethe_tricritical(6)
T_four, D_four = bethe_tricritical(4)

# --- worked example: round, rough parameters of a hafnia-zirconia film
eV = const.e
kB = const.k / eV
J, D = 0.15, 0.072
volume, P_sat = 0.13e-27, 0.50
thickness, interface, eps_r = 10.0, 0.1, 30.0
stiffness, strain = 200e9, 0.01
sigma, imprint, breakdown, T_use = 0.5, 0.1, 4.0, 300.0
dipole = P_sat * volume / eV * 1e9
T_t, D_t = J / 3, 2 * J * np.log(2) / 3


def phase_gap(T):
    return free_energy(settle(T, D, J), T, D, J) - free_energy(0.0, T, D, J)


T_1 = brentq(phase_gap, 0.20 * J, 0.25 * J, xtol=1e-13)
m_1 = settle(T_1, D, J)
a_1 = np.exp(D / T_1) / 2
q_1 = np.cosh(J * m_1 / T_1) / (a_1 + np.cosh(J * m_1 / T_1))
q_0 = 1 / (1 + a_1)
latent = D * q_0 - (D * q_1 - J * m_1**2 / 2)
dT = 1e-5 * J
latent_slope = T_1 * (phase_gap(T_1 + dT) - phase_gap(T_1 - dT)) / (2 * dT)
assert m_1 > 0.3 and abs(latent_slope / latent - 1) < 1e-3

T_room = kB * T_use
m_room = settle(T_room, D, J)
gap_room = phase_gap(T_room)
assert gap_room < 0
h_neg = np.linspace(-10, 0, 200001)
bias_sw = np.max(T_room * h_neg
                 - J * response(h_neg, np.exp(D / T_room) / 2))
assert settle(T_room, D, J, 0.97 * bias_sw, -1.0) < -0.5
assert settle(T_room, D, J, 1.03 * bias_sw, -1.0) > 0.5
E_switch = 10 * bias_sw / dipole

# --- sizes of neglected effects
K = volume * stiffness * strain**2 / eV
kappa = K / J
t_strain = (1 + 2 * kappa) / (3 + 2 * kappa)
for factor, sign in ((1.03, 1), (0.97, -1)):
    t = factor * t_strain
    d = t * np.log(2 * (1 / t - 1)) + kappa * t
    assert sign * (g_min(0.1, t, d, kappa) - g_min(0.0, t, d, kappa)) > 0
D_strain = J * (t_strain * np.log(2 * (1 / t_strain - 1)) + kappa * t_strain)

D_sigma = T_t * (np.log(4) - sigma)
weights = np.array([np.exp(-D_sigma / T_t), np.exp(sigma),
                    np.exp(-D_sigma / T_t)])
weights /= weights.sum()
s = np.array([-1, 0, 1])
second, fourth = weights @ s**2, weights @ s**4
assert abs(J * second / T_t - 1) < 1e-12
assert abs(fourth - 3 * second**2) < 1e-12

J_dep = (volume * P_sat**2 * interface / thickness
         / (const.epsilon_0 * eps_r) / eV)
E_dep = P_sat * interface / thickness / (const.epsilon_0 * eps_r) / 1e8
bias_imp = dipole * imprint / 10
m_imp = brentq(lambda m: m - response((J * m + bias_imp) / T_t, 2.0), 0, 1)


def show(label, value, digits, unit=""):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("MODEL, energies in units of J")
show("tricritical thermal energy", T_TRI, 5, "J")
show("tricritical polar cost", D_TRI, 5, "J")
show("sextic coefficient there", float(sextic), 4, "J")
show("largest jump of m at T = 0.345 J", jump_above, 3)
show("largest jump of m at T = 0.320 J", jump_below, 3)
show("m^4 J/(D_t - D), computed", growth, 3)
show("m^4 J/(D_t - D), predicted", 40 / 9, 3)
show("N^(1/3)<m^2>, exact sum N = 4096", r16, 4)
show("N^(1/3)<m^2>, extrapolated sums", exact_limit, 4)
show("N^(1/3)<m^2>, predicted limit", predicted_limit, 4)
show("Bethe z = 600, tricritical T", T_many, 4, "J")
show("Bethe z = 600, tricritical D", D_many, 4, "J")
print("EXAMPLE INPUTS, round and rough")
show("coupling J", J, 3, "eV")
show("polar cost D", D, 3, "eV")
show("cell volume", volume * 1e27, 2, "nm^3")
show("saturated polarization", P_sat * 100, 0, "uC/cm2")
show("film thickness", thickness, 0, "nm")
print("EXAMPLE RESULTS")
show("cell dipole", dipole, 4, "e nm")
show("tricritical thermal energy", T_t, 4, "eV")
show("tricritical temperature", T_t / kB, 1, "K")
show("tricritical polar cost", D_t, 5, "eV")
show("zero-temperature limit J/2", J / 2, 4, "eV")
show("width of first-order window", 1000 * (J / 2 - D_t), 2, "meV")
show("first-order transition temperature", T_1 / kB, 1, "K")
show("m of polar phase at transition", m_1, 3)
show("polarization jump", m_1 * P_sat * 100, 1, "uC/cm2")
show("latent heat per cell", latent * 1000, 2, "meV")
show("m at 300 K", m_room, 3)
show("polar minus nonpolar free energy, 300 K", gap_room * 1000, 2, "meV")
show("uniform switching field, 300 K", E_switch, 3, "MV/cm")
show("rough breakdown field, input", breakdown, 0, "MV/cm")
print("NEGLECTED EFFECTS")
show("Bethe z = 6, tricritical temperature", T_six * J / kB, 1, "K")
show("Bethe z = 6, tricritical cost", D_six * J, 5, "eV")
show("Bethe z = 4, tricritical temperature", T_four * J / kB, 1, "K")
show("Bethe z = 4, tricritical cost", D_four * J, 5, "eV")
show("extra nonpolar entropy, input", sigma, 1, "k_B")
show("tricritical cost with that entropy", D_sigma, 5, "eV")
show("stiffness, input", stiffness / 1e9, 0, "GPa")
show("transformation strain, input", strain * 100, 1, "%")
show("strain coupling K", K, 4, "eV")
show("tricritical temperature with K", t_strain * J / kB, 1, "K")
show("tricritical cost with K", D_strain, 5, "eV")
show("interface layer, input", interface, 1, "nm")
show("relative permittivity, input", eps_r, 0)
show("depolarizing field at m = 1", E_dep, 3, "MV/cm")
show("loss of J by depolarization", J_dep, 4, "eV")
show("tricritical temperature after loss", (J - J_dep) / 3 / kB, 1, "K")
show("J/2 after loss, to compare with D", (J - J_dep) / 2, 4, "eV")
show("imprint field, input", imprint, 1, "MV/cm")
show("m forced by imprint at tricritical point", m_imp, 3)
print("all assertions hold")
```

Printed output:

```
MODEL, energies in units of J
tricritical thermal energy: 0.33333 J
tricritical polar cost: 0.46210 J
sextic coefficient there: 0.0750 J
largest jump of m at T = 0.345 J: 0.010
largest jump of m at T = 0.320 J: 0.313
m^4 J/(D_t - D), computed: 4.440
m^4 J/(D_t - D), predicted: 4.444
N^(1/3)<m^2>, exact sum N = 4096: 0.5391
N^(1/3)<m^2>, extrapolated sums: 0.5236
N^(1/3)<m^2>, predicted limit: 0.5235
Bethe z = 600, tricritical T: 0.3328 J
Bethe z = 600, tricritical D: 0.4622 J
EXAMPLE INPUTS, round and rough
coupling J: 0.150 eV
polar cost D: 0.072 eV
cell volume: 0.13 nm^3
saturated polarization: 50 uC/cm2
film thickness: 10 nm
EXAMPLE RESULTS
cell dipole: 0.4057 e nm
tricritical thermal energy: 0.0500 eV
tricritical temperature: 580.2 K
tricritical polar cost: 0.06931 eV
zero-temperature limit J/2: 0.0750 eV
width of first-order window: 5.69 meV
first-order transition temperature: 404.3 K
m of polar phase at transition: 0.790
polarization jump: 39.5 uC/cm2
latent heat per cell: 4.35 meV
m at 300 K: 0.932
polar minus nonpolar free energy, 300 K: -1.46 meV
uniform switching field, 300 K: 0.301 MV/cm
rough breakdown field, input: 4 MV/cm
NEGLECTED EFFECTS
Bethe z = 6, tricritical temperature: 467.9 K
Bethe z = 6, tricritical cost: 0.07044 eV
Bethe z = 4, tricritical temperature: 399.6 K
Bethe z = 4, tricritical cost: 0.07121 eV
extra nonpolar entropy, input: 0.5 k_B
tricritical cost with that entropy: 0.04431 eV
stiffness, input: 200 GPa
transformation strain, input: 1.0 %
strain coupling K: 0.0162 eV
tricritical temperature with K: 658.3 K
tricritical cost with K: 0.07367 eV
interface layer, input: 0.1 nm
relative permittivity, input: 30
depolarizing field at m = 1: 0.188 MV/cm
loss of J by depolarization: 0.0076 eV
tricritical temperature after loss: 550.7 K
J/2 after loss, to compare with D: 0.0712 eV
imprint field, input: 0.1 MV/cm
m forced by imprint at tricritical point: 0.590
all assertions hold
```
